\section*{Telegraph back-action of a single-electron electrometer}

\paragraph{Model.}
I take an electrometer island that watches the memory node of a seven-junction Al pump. All metal is in the normal state, and every pump junction is blocked, so the node keeps its charge. Let $C_J$ be the capacitance of the island to conductors at fixed potential, $C_m$ that of the node to such conductors, and $C_c$ the capacitance between island and node. With $e>0$, one extra electron on the island changes the two potentials by $\delta V$ and $\delta V_m$, where
\begin{equation}
(C_J+C_c)\,\delta V-C_c\,\delta V_m=-e,\qquad
(C_m+C_c)\,\delta V_m-C_c\,\delta V=0 .
\end{equation}
Solving the pair, I get
\begin{equation}
\delta V=-\frac{e}{C_\Sigma},\quad
C_\Sigma=C_J+\frac{C_cC_m}{C_c+C_m},\quad
\delta V_m=\kappa\,\delta V,\quad
\kappa=\frac{C_c}{C_c+C_m}.
\end{equation}

\paragraph{Rates.}
The electrometer has two junctions of equal tunnel resistance $R$. The electron electrochemical potentials are $+eV/2$ in the source and $-eV/2$ in the drain, with $V>0$. I keep sequential tunnelling at zero temperature, with constant densities of states and with the charges relaxed between events. An event that releases energy $W>0$ then has the orthodox rate $W/(e^2R)$; an event with $W<0$ does not occur.

Let $n$ count extra electrons, and let $u$ be the electrostatic energy needed for $n=0\to1$. The step $1\to2$ needs $u+e^2/C_\Sigma$, and $-1\to0$ needs $u-e^2/C_\Sigma$. Hence, once the island has started in $n=0$ or $1$, it stays in these two states if
\begin{equation}
|u|<\frac{eV}{2}<\frac{e^2}{C_\Sigma}-|u| .
\end{equation}
Electrons enter from the source at rate $G_1$ and leave to the drain at rate $G_2$:
\begin{equation}
G_1=\frac{eV/2-u}{e^2R},\qquad
G_2=\frac{eV/2+u}{e^2R},\qquad
\Gamma=G_1+G_2=\frac{V}{eR}.
\end{equation}

\paragraph{Solving the two states.}
The occupation $p_1$ of $n=1$ obeys $\dot p_1=G_1(1-p_1)-G_2p_1$. Its stationary value is $p=G_1/\Gamma$. Starting from $n=1$, the probability of finding $n=1$ a time $t$ later is $p+(1-p)e^{-\Gamma t}$. Multiplying by $p$ and subtracting $p^2$, I find the stationary covariance of the island potential,
\begin{equation}
K(t)=\left(\frac{e}{C_\Sigma}\right)^2p(1-p)\,e^{-\Gamma|t|}.
\end{equation}
My spectrum is one-sided, per hertz, with $\omega=2\pi f$:
\begin{equation}
S_V(\omega)=4\int_0^\infty K(t)\cos\omega t\,dt,\qquad
\int_0^\infty S_V\,df=K(0).
\end{equation}
The integral of $e^{-\Gamma t}\cos\omega t$ is $\Gamma/(\Gamma^2+\omega^2)$, so
\begin{equation}
S_V(\omega)=\left(\frac{e}{C_\Sigma}\right)^2
\frac{4G_1G_2}{(G_1+G_2)\left[(G_1+G_2)^2+\omega^2\right]} .
\end{equation}
For the rates above this becomes
\begin{equation}
S_V(\omega)=\left(\frac{e}{C_\Sigma}\right)^2
\left[1-\left(\frac{2u}{eV}\right)^2\right]\frac{\Gamma}{\Gamma^2+\omega^2}.
\end{equation}
Within the two-state range at fixed $V$, the back-action is largest at $u=0$. The memory node sees $\kappa^2S_V$.

\paragraph{Numbers.}
I assume $C_J=$ 0.4 fF, $C_c=$ 0.1 fF, $C_m=$ 0.9 fF, $V=$ 0.4 mV, $u=$ 0.05 meV and $R=$ 20 $h/e^2$. These model values satisfy the two-state condition. They give:
\begin{itemize}
\item $C_\Sigma=$ 0.490 fF and a potential step $e/C_\Sigma=$ 0.327 mV;
\item $G_1=$ 1.81 ns$^{-1}$, $G_2=$ 3.02 ns$^{-1}$ and $p=$ 0.375;
\item a half-power frequency $\Gamma/2\pi=$ 0.770 GHz;
\item $S_V(0)=$ 20.7 nV$^2$/Hz on the island and $\kappa^2S_V(0)=$ 0.207 nV$^2$/Hz on the node.
\end{itemize}

\paragraph{Comparison with the general chain.}
For a finite Markov chain with a unique stationary distribution $p_k$, let $M$ be the generator acting on columns of probabilities, and $\delta v_k$ the potential of state $k$ minus its mean. The covariance is $\sum_{jk}\delta v_j(e^{Mt})_{jk}\delta v_kp_k$ for $t\ge0$. With $x_k=\delta v_kp_k$, its transform for $\omega\ne0$ is
\begin{equation}
S_V(\omega)=4\,\mathrm{Re}\;\delta v^{T}(i\omega-M)^{-1}x .
\end{equation}
For two states,
\begin{equation}
M=\begin{pmatrix}-G_1&G_2\\G_1&-G_2\end{pmatrix},\qquad
x=\frac{e}{C_\Sigma}\,p(1-p)\begin{pmatrix}1\\-1\end{pmatrix}.
\end{equation}
Since $Mx=-\Gamma x$, the inverse matrix multiplies $x$ by $1/(\Gamma+i\omega)$. The real part reproduces the telegraph spectrum.

As a numerical check I keep $n=-1,0,1,2$ and all orthodox rates between them, through both junctions and in both directions. At $f=$ 1 GHz this four-state chain gives 7.7104 nV$^2$/Hz, and the two-state formula gives 7.7104 nV$^2$/Hz. The outer states have zero stationary weight and cannot be reached from $n=0$ or $1$, so they leave the spectrum unchanged.